# The thermal transfer barrier of the adiabatic two-site Holstein electron: a program that tests the result

```python
"""Adiabatic two-site Holstein electron: barrier between its two minima.

H = -t(|1><2|+|2><1|) + sum_i [p_i^2/2M + K x_i^2/2 - g x_i n_i], one electron.
Result under test: for L = g^2/K > 2t the lowest pass between the two minima of
the lower adiabatic sheet lies (L-2t)^2/(4L) above them.
t: transfer energy, K: spring constant, g: coupling force, M: oscillator mass,
omega = sqrt(K/M), u = g(x1-x2)/2: half the site energy difference.
Energies in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.ndimage import label
from scipy.optimize import minimize, minimize_scalar

# ---------- example parameters (round values) ----------
L, t = 1.2, 0.2
phonon = 0.05            # hbar*omega
mass_u = 16.0            # oscillator mass in atomic mass units
distance = 0.30          # site distance
temperature = 300.0      # K
field = 1.0              # MV/cm
k_B = const.k / const.e
hbar = const.hbar / const.e
omega = phonon / hbar
K = mass_u * const.atomic_mass * omega**2 / const.e * 1e-18   # eV/nm^2
g = np.sqrt(L * K)                                            # eV/nm


def barrier_formula(L, t):
    return (L - 2 * t)**2 / (4 * L)


# ---------- full two-coordinate landscape from the electron matrix ----------
def electron_matrix(x1, x2, t, g, K):
    x1, x2 = np.broadcast_arrays(x1, x2)
    h = np.zeros(x1.shape + (2, 2))
    elastic = K * (x1**2 + x2**2) / 2
    h[..., 0, 0] = elastic - g * x1
    h[..., 1, 1] = elastic - g * x2
    h[..., 0, 1] = h[..., 1, 0] = -t
    return h


def lower_sheet_2d(x1, x2, t, g, K):
    return np.linalg.eigvalsh(electron_matrix(x1, x2, t, g, K))[..., 0]


def find_minimum(t, g, K):
    """Minimum reached from a distortion on site 1; coordinates in units g/K."""
    unit = g / K
    res = minimize(lambda y: float(lower_sheet_2d(y[0] * unit, y[1] * unit, t, g, K)),
                   [0.9, 0.1], method="Nelder-Mead",
                   options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 2000})
    return res.x, res.fun


def flooded_barrier(t, g, K):
    """Raise a water level until the basins of the two minima join."""
    y, e_min = find_minimum(t, g, K)
    axis = np.linspace(-0.5, 1.5, 401)
    x = axis * g / K
    land = lower_sheet_2d(x[:, None], x[None, :], t, g, K)
    i, j = [int(np.argmin(abs(axis - c))) for c in y]
    low = max(land[i, j], land[j, i])
    high = low + g**2 / K
    for _ in range(26):
        level = (low + high) / 2
        basins, _count = label(land <= level)
        if basins[i, j] > 0 and basins[i, j] == basins[j, i]:
            high = level
        else:
            low = level
    return high - e_min


for L_case, t_case in [(L, t), (0.7, 0.3), (1.0, 0.05)]:
    found = flooded_barrier(t_case, np.sqrt(L_case * K), K)
    # tolerance: energy error of the finite grid, of order L*(0.005)^2
    assert abs(found - barrier_formula(L_case, t_case)) < 4e-5
    if (L_case, t_case) == (L, t):
        barrier_flood = found

# below the threshold the distorted start relaxes to the symmetric point
y_single, _ = find_minimum(t, np.sqrt(1.8 * t * K), K)
assert abs(y_single[0] - y_single[1]) < 1e-3

# ---------- properties of one minimum ----------
s = np.sqrt(1 - 4 * t**2 / L**2)
u_min = L * s / 2
V_b = barrier_formula(L, t)
y_min, e_min_2d = find_minimum(t, g, K)
x_min = y_min * g / K
levels, vectors = np.linalg.eigh(electron_matrix(x_min[0], x_min[1], t, g, K))
weights = vectors[:, 0]**2
assert abs(levels[1] - levels[0] - L) < 1e-5
assert abs(weights[0] - (1 + s) / 2) < 1e-5
assert abs(g * (x_min[0] - x_min[1]) / 2 - u_min) < 1e-5
assert abs(e_min_2d - (-L / 2 - t**2 / L)) < 1e-8


# ---------- reduced sheet, classical rate by quadrature ----------
def sheet(u, bias=0.0):
    return u**2 / L - np.sqrt(t**2 + (u + bias)**2)


E_min, E_top = sheet(u_min), sheet(0.0)


def well_integral(kT):
    u = np.linspace(-3.0, 0.0, 60001)
    return trapezoid(np.exp(-(sheet(u) - E_min) / kT), u)


def classical_rate(kT):
    """One-way thermal flux at u = 0 divided by the population of one well."""
    mean_flux_speed = omega * np.sqrt(kT * L / (4 * np.pi))
    return mean_flux_speed * np.exp(-(E_top - E_min) / kT) / well_integral(kT)


def arrhenius_rate(kT):
    return omega * s / (2 * np.pi) * np.exp(-V_b / kT)


# tolerance: anharmonic correction of relative order kT/eV
assert abs(classical_rate(0.002) / arrhenius_rate(0.002) - 1) < 3e-3
b1, b2 = 1 / 0.0020, 1 / 0.0021
slope = -np.log(classical_rate(1 / b1) / classical_rate(1 / b2)) / (b1 - b2)
assert abs(slope - V_b) < 1e-4
kT = k_B * temperature


# ---------- applied field ----------
def forward_barrier(bias):
    opts = {"xatol": 1e-10}
    well = minimize_scalar(lambda u: sheet(u, bias), method="bounded",
                           bounds=(-1.5 * u_min, -0.6 * u_min), options=opts)
    top = minimize_scalar(lambda u: -sheet(u, bias), method="bounded",
                          bounds=(-0.5 * u_min, 0.5 * u_min), options=opts)
    return -top.fun - well.fun


small = 1e-3
field_slope = (forward_barrier(small) - forward_barrier(-small)) / (2 * small)
assert abs(field_slope + s) < 1e-3
site_drop = field * 1e8 * distance * 1e-9      # V/m times m, times e, in eV
V_field = forward_barrier(site_drop / 2)


# ---------- quantum lattice ----------
def transmission(potential, step, energy, kinetic):
    """Exact passage of slices; flat potential zero on both sides.
    The kinetic operator is -kinetic * d^2/du^2."""
    k = np.sqrt(energy / kinetic)
    psi = np.ones_like(k, dtype=complex)
    dpsi = 1j * k
    for v in potential[::-1]:
        q = np.sqrt((energy - v) / kinetic + 0j) + 1e-14
        c, sn = np.cos(q * step), np.sin(q * step)
        psi, dpsi = psi * c - dpsi * sn / q, psi * q * sn + dpsi * c
    return 1 / abs((psi + dpsi / (1j * k)) / 2)**2


# solvable barrier V0/cosh^2(x) with unit kinetic constant
n_test, V0 = 6000, 2.0
h_test = 24 / n_test
x_test = -12 + h_test * (np.arange(n_test) + 0.5)
e_test = np.array([0.5, 1.5, 2.5])
num = np.sinh(np.pi * np.sqrt(e_test))**2
exact = num / (num + np.cosh(np.pi / 2 * np.sqrt(4 * V0 - 1))**2)
solved = transmission(V0 / np.cosh(x_test)**2, h_test, e_test, 1.0)
assert np.max(abs(solved / exact - 1)) < 1e-3

kinetic_u = phonon**2 * L / 4
grid = np.linspace(-2.2, 2.2, 1201)
du = grid[1] - grid[0]
vib_levels = eigh_tridiagonal(sheet(grid) - E_min + 2 * kinetic_u / du**2,
                              -kinetic_u / du**2 * np.ones(len(grid) - 1),
                              eigvals_only=True)


def quantum_factors(kT, slices=500):
    step = 2 * u_min / slices
    mid = -u_min + step * (np.arange(slices) + 0.5)
    energy = np.linspace(1e-6, V_b + 18 * kT, 1200)
    passed = transmission(sheet(mid) - E_min, step, energy, kinetic_u)
    tunnel = trapezoid(passed * np.exp(-(energy - V_b) / kT), energy) / kT
    Z_quantum = np.sum(np.exp(-vib_levels / kT)) / 2
    Z_classical = np.sqrt(4 * np.pi * kT / L) / (2 * np.pi * phonon) * well_integral(kT)
    return tunnel, Z_classical / Z_quantum


tunnel, zero_point = quantum_factors(kT)
tunnel_fine, _ = quantum_factors(kT, 1000)
assert abs(tunnel / tunnel_fine - 1) < 1e-2
half_quantum = phonon * s / (2 * kT)
# tolerance: anharmonicity of the well
assert abs(zero_point / (np.sinh(half_quantum) / half_quantum) - 1) < 0.05
quantum_total = tunnel * zero_point
tunnel_cold, zero_cold = quantum_factors(k_B * 150.0)
assert tunnel_cold * zero_cold > quantum_total > 1


# ---------- non-adiabatic passage ----------
def landau_zener(t, hbar_speed):
    return np.exp(-np.pi * t**2 / hbar_speed)


def propagated_jump(t, end=40.0, step=0.002):
    """Sweep u from -end to end at unit hbar*speed; return upper-sheet weight."""
    def h(u):
        return np.array([[-u, -t], [-t, u]])
    state = np.linalg.eigh(h(-end))[1][:, 0].astype(complex)
    for n in range(int(round(2 * end / step))):
        u = -end + (n + 0.5) * step
        e = np.sqrt(u * u + t * t)
        c, f = np.cos(e * step), -1j * np.sin(e * step) / e
        a, b = state
        state = (c * a + f * (-u * a - t * b), c * b + f * (-t * a + u * b))
    upper = np.linalg.eigh(h(end))[1][:, 1]
    return abs(upper @ np.array(state))**2


jump_numeric = propagated_jump(0.5)
assert abs(jump_numeric - landau_zener(0.5, 1.0)) < 1e-3
w = np.linspace(1e-6, 10 * phonon * np.sqrt(L * kT), 40001)   # hbar*du/dtime
flux = w * np.exp(-w**2 / (L * phonon**2 * kT))
jump = trapezoid(flux * landau_zener(t, w), w) / trapezoid(flux, w)

# ---------- thermal occupation of the upper sheet ----------
upper_shift = kT * (np.log1p(np.exp(-L / kT)) - np.log1p(np.exp(-2 * t / kT)))

# ---------- output ----------
print(f"L = {L:.2f} eV, t = {t:.2f} eV, 2t = {2*t:.2f} eV")
print(f"hbar*omega = {phonon:.3f} eV, oscillator mass = {mass_u:.0f} u")
print(f"site distance = {distance:.2f} nm, temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"spring constant K = {K:.1f} eV/nm^2")
print(f"coupling g = {g:.2f} eV/nm, g/K = {g/K:.5f} nm")
print(f"distortions at a minimum x1, x2 = {x_min[0]:.5f}, {x_min[1]:.5f} nm")
print(f"s = sqrt(1-4t^2/L^2) = {s:.4f}, u_m = {u_min:.4f} eV")
print(f"site weights at a minimum = {weights[0]:.4f}, {weights[1]:.4f}")
print(f"vertical gap at a minimum = {levels[1]-levels[0]:.4f} eV")
print(f"reduced sheet: E(u_m) = {E_min:.5f} eV, E(0) = {E_top:.5f} eV")
print(f"barrier from formula = {V_b:.5f} eV = {V_b/k_B:.0f} K (as V_b/k)")
print(f"barrier from flooding the landscape = {barrier_flood:.5f} eV")
print(f"barrier for t -> 0, L/4 = {L/4:.4f} eV")
for t_other in (0.1, 0.15, 0.25, 0.3):
    print(f"barrier at t = {t_other:.2f} eV: {barrier_formula(L, t_other):.4f} eV")
print(f"low-temperature Arrhenius slope for a classical lattice, by quadrature = {slope:.5f} eV")
print(f"V_b/kT = {V_b/kT:.3f}")
print(f"attempt frequency omega*s/2pi = {omega*s/(2*np.pi):.3e} 1/s")
print(f"Arrhenius rate = {arrhenius_rate(kT):.3e} 1/s")
print(f"classical rate by quadrature = {classical_rate(kT):.3e} 1/s")
print(f"field = {field:.1f} MV/cm, site energy drop = {site_drop:.4f} eV")
print(f"forward barrier in field = {V_field:.5f} eV")
print(f"barrier lowering: full {V_b-V_field:.5f} eV, first order {s*site_drop/2:.5f} eV")
print(f"rate gain exp(lowering/kT) = {np.exp((V_b-V_field)/kT):.3f}")
print(f"tunnelling factor at 300 K = {tunnel:.3f}")
print(f"well quantum factor at 300 K = {zero_point:.3f}")
print(f"quantum factor on the bare lower sheet at 300 K = {quantum_total:.3f}")
print(f"same as a barrier reduction of {kT*np.log(quantum_total):.4f} eV")
print(f"quantum factor on the bare lower sheet at 150 K = {tunnel_cold*zero_cold:.3f}")
print(f"flux average of the constant-speed Landau-Zener formula (not a real jump probability) = {jump:.2e}")
print(f"Landau-Zener test: propagated {jump_numeric:.5f}, law {landau_zener(0.5, 1.0):.5f}")
print(f"barrier shift from upper-sheet occupation = {upper_shift:.2e} eV")
print("all good")
```

Running it gives:

```
L = 1.20 eV, t = 0.20 eV, 2t = 0.40 eV
hbar*omega = 0.050 eV, oscillator mass = 16 u
site distance = 0.30 nm, temperature = 300 K
thermal energy kT = 0.02585 eV
spring constant K = 956.9 eV/nm^2
coupling g = 33.89 eV/nm, g/K = 0.03541 nm
distortions at a minimum x1, x2 = 0.03440, 0.00101 nm
s = sqrt(1-4t^2/L^2) = 0.9428, u_m = 0.5657 eV
site weights at a minimum = 0.9714, 0.0286
vertical gap at a minimum = 1.2000 eV
reduced sheet: E(u_m) = -0.33333 eV, E(0) = -0.20000 eV
barrier from formula = 0.13333 eV = 1547 K (as V_b/k)
barrier from flooding the landscape = 0.13333 eV
barrier for t -> 0, L/4 = 0.3000 eV
barrier at t = 0.10 eV: 0.2083 eV
barrier at t = 0.15 eV: 0.1687 eV
barrier at t = 0.25 eV: 0.1021 eV
barrier at t = 0.30 eV: 0.0750 eV
low-temperature Arrhenius slope for a classical lattice, by quadrature = 0.13333 eV
V_b/kT = 5.158
attempt frequency omega*s/2pi = 1.140e+13 1/s
Arrhenius rate = 6.561e+10 1/s
classical rate by quadrature = 6.469e+10 1/s
field = 1.0 MV/cm, site energy drop = 0.0300 eV
forward barrier in field = 0.11950 eV
barrier lowering: full 0.01384 eV, first order 0.01414 eV
rate gain exp(lowering/kT) = 1.708
tunnelling factor at 300 K = 1.418
well quantum factor at 300 K = 1.133
quantum factor on the bare lower sheet at 300 K = 1.607
same as a barrier reduction of 0.0123 eV
quantum factor on the bare lower sheet at 150 K = 6.232
flux average of the constant-speed Landau-Zener formula (not a real jump probability) = 6.06e-05
Landau-Zener test: propagated 0.45594, law 0.45594
barrier shift from upper-sheet occupation = -4.93e-09 eV
all good
```
